# First-order electron screening correction to large-angle Rutherford scattering

**1. A head-on collision with a hollow atom**

Take a bare ion of charge $Z_1e$ and an atom of nuclear charge $Z_2e$. Put all the atom's electrons on a thin, rigid sphere of radius $R$ around the nucleus. Outside the sphere the atom is neutral and exerts no force on the ion. Inside, the electrons contribute a constant potential, so the interaction energy is

$$U(r)=\frac{C}{r}-V\quad(r<R),\qquad U=0\quad(r>R),\qquad C=\frac{Z_1Z_2e^2}{4\pi\varepsilon_0}.$$

Continuity at $r=R$ requires $V=C/R>0$. The constant has to end somewhere: a shift extending to infinity would merely change the zero of energy.

Let $E$ be the kinetic energy of relative motion before the collision, $m$ the reduced mass and $b$ the impact parameter. All angles are centre-of-mass angles until Section 6. Define

$$d=\frac{C}{E},\qquad \epsilon=\frac{V}{E}=\frac{d}{R}.$$

The length $d$ is the distance of closest approach in a head-on collision without electrons.

The orbit follows from two conservation laws. With speed $v=\sqrt{2E/m}$ far away, angular momentum gives $\dot\varphi=bv/r^2$, and energy gives $\dot r^2=v^2(1-U/E-b^2/r^2)$. Put $u=1/r$, so that $|du|=|dr|/r^2$. The polar angle swept between infinity and closest approach is then

$$\psi=b\int_0^{u_0}\frac{du}{\sqrt{1-U/E-b^2u^2}},$$

where the root vanishes at $u_0$. The way out mirrors the way in, so the deflection is $\theta=\pi-2\psi$.

For nearly backward scattering $b$ is small. The term $b^2u^2$ can be dropped, leaving $\psi=bI$ with

$$I=\int_0^{u_0}\frac{du}{\sqrt{1-U/E}}.$$

A ring of beam area $2\pi b\,db$ goes into the solid angle $2\pi\sin\theta\,|d\theta|$. Here $\sin\theta\approx\pi-\theta=2bI$ and $|d\theta|=2I\,db$, so

$$\sigma(\pi)=\frac{b\,db}{\sin\theta\,|d\theta|}=\frac{1}{4I^2}.$$

Without electrons, $I_0=\int_0^{1/d}(1-d\cdot u)^{-1/2}\,du=2/d$, where $d\cdot u$ is the product of $d$ and $u$. The result is $\sigma=d^2/16$, the Rutherford value at $180^\circ$.

With the sphere, the integrand is 1 for $u<1/R$, and the turning point is at $d\cdot u_0=1+\epsilon$. Hence

$$I=\frac1R+\int_{1/R}^{u_0}\frac{du}{\sqrt{1+\epsilon-d\cdot u}}
=\frac1R+\frac2d\sqrt{1+\epsilon-\frac dR}=\frac{\epsilon}{d}+\frac2d .$$

The root equals one because $d/R=\epsilon$. The ratio of screened to Rutherford cross section is

$$F(\pi)=\frac{I_0^2}{I^2}=\frac{1}{(1+\epsilon/2)^2}=1-\epsilon+\tfrac34\epsilon^2+\dots$$

The reduction is $V/E$ to first order. As $R\to\infty$ at fixed $C$ and $E$, $\epsilon\to0$ and the Rutherford value returns.

**2. The same atom at any angle**

Away from the backward direction a further conserved quantity, besides energy and angular momentum, avoids the integral. Inside the sphere the force is $\dot{\mathbf p}=C\hat{\mathbf r}/r^2$, since the constant $V$ exerts none. The angular momentum is $\mathbf L=\mathbf r\times\mathbf p=mr^2\,\hat{\mathbf r}\times\dot{\hat{\mathbf r}}$. Therefore

$$\frac{d}{dt}(\mathbf p\times\mathbf L)=\dot{\mathbf p}\times\mathbf L
=mC\,\hat{\mathbf r}\times(\hat{\mathbf r}\times\dot{\hat{\mathbf r}})=-mC\,\dot{\hat{\mathbf r}},$$

where the last step uses $\hat{\mathbf r}\cdot\dot{\hat{\mathbf r}}=0$. It follows that

$$\mathbf A=\mathbf p\times\mathbf L+mC\,\hat{\mathbf r}$$

is constant inside. Expanding the double product gives $\mathbf p\times\mathbf L=p^2\mathbf r-(\mathbf p\cdot\mathbf r)\mathbf p$. At closest approach $\mathbf p\perp\mathbf r$, so $\mathbf A$ points from the nucleus to the point of closest approach. It marks the symmetry axis of the orbit.

Now evaluate $\mathbf A$ at entry. The ion arrives along $+x$ in a straight line, and its velocity is continuous at $R$ because $U$ is. With $\sin\beta=b/R$,

$$\mathbf p=(p,0),\qquad \mathbf r=R(-\cos\beta,\sin\beta),\qquad \mathbf p\times\mathbf L=(0,p^2b),$$

$$\mathbf A=\left(-mC\cos\beta,\;p^2b+mC\,b/R\right).$$

Let $\psi$ be the angle between the axis and $-\hat{\mathbf x}$, the direction from which the ion came. Using $p^2=2mE$,

$$\tan\psi=\frac{2b/d+b/R}{\cos\beta}.$$

The ion leaves at angle $\psi$ on the other side of the axis, so again $\theta=\pi-2\psi$ and $\cot(\theta/2)=\tan\psi$. With $d=\epsilon R$,

$$\cot\frac\theta2=\frac{b}{R}\,\frac{1+2/\epsilon}{\sqrt{1-b^2/R^2}} .$$

To solve for $b$, write $s=\sin^2(\theta/2)$, $k=1+2/\epsilon$ and $q=b^2/R^2$. Squaring gives $(1-s)/s=k^2q/(1-q)$, or

$$q=\frac{1-s}{1+(k^2-1)s},\qquad k^2-1=\frac{4(1+\epsilon)}{\epsilon^2}.$$

Multiplying numerator and denominator by $\epsilon^2$ and using $R\epsilon=d$,

$$b^2=d^2\,\frac{1-s}{D},\qquad D=\epsilon^2+4(1+\epsilon)s .$$

The cross section is beam area $\pi\,d(b^2)$ per solid angle $2\pi\,d(\cos\theta)$. Since $\cos\theta=1-2s$,

$$\sigma=\frac12\frac{d(b^2)}{d(\cos\theta)}=-\frac14\frac{d(b^2)}{ds}
=\frac{d^2}{4}\,\frac{D+4(1+\epsilon)(1-s)}{D^2}=\frac{d^2(2+\epsilon)^2}{4D^2}.$$

In the numerator the terms in $s$ cancelled, leaving $\epsilon^2+4\epsilon+4$. For $\epsilon\to0$, $D\to4s$ and

$$\sigma_R=\frac{d^2}{16\sin^4(\theta/2)},$$

the Rutherford formula. Dividing,

$$F=\frac{\sigma}{\sigma_R}=\frac{(1+\epsilon/2)^2}{\left[1+\epsilon+\dfrac{\epsilon^2}{4\sin^2(\theta/2)}\right]^2}.$$

At $\theta=\pi$ the bracket is $(1+\epsilon/2)^2$ and the result of Section 1 reappears.

For small $\epsilon$ at fixed angle, expand the inverse square to second order:

$$\left[1+\epsilon+\frac{\epsilon^2}{4s}\right]^{-2}=1-2\epsilon+3\epsilon^2-\frac{\epsilon^2}{2s}+\dots$$

Multiplication by $1+\epsilon+\epsilon^2/4$ gives

$$F=1-\epsilon+\epsilon^2\left(\frac54-\frac{1}{2\sin^2(\theta/2)}\right)+\dots$$

This is the linear law, $F\simeq1-V/E$, with its condition for this model. The angle-dependent term must be small against $\epsilon$, which means $\sin^2(\theta/2)\gg V/(2E)$.

A numerical evaluation of the orbit integral at $\theta=165^\circ$ and $\epsilon=0.001$ gives $(1-F)/\epsilon=0.99926$. The series predicts $1-0.001(1.25-0.509)=0.99926$.

**3. Why the coefficient is one and not two**

Near the nucleus the ion moves in a pure Coulomb field with kinetic energy $E+V$ in place of $E$. The Rutherford cross section varies as the inverse square of energy, which suggests a factor $(1+V/E)^{-2}\approx1-2V/E$. That omits a change in the beam itself.

Let $b'$ be the impact parameter of the inner hyperbola, found by extending its asymptote. Angular momentum is conserved and momentum is proportional to the root of kinetic energy, so

$$b\sqrt E=b'\sqrt{E+V},\qquad d(b^2)=\left(1+\frac VE\right)d(b'^2).$$

The attraction by the electrons concentrates the beam: a larger area outside feeds each area inside. If the bending at the edge is neglected, the angle is that of the inner hyperbola, and

$$\sigma\approx\left(1+\frac VE\right)\sigma_R(E+V)=\frac{1+V/E}{(1+V/E)^2}\,\sigma_R(E)=\frac{\sigma_R(E)}{1+V/E}.$$

The two effects are $+V/E$ and $-2V/E$, and their sum is $-V/E$. At $165^\circ$ and $\epsilon=0.001$, the orbit integral gives $b^2/b'^2=1.001000$, where $b'$ is the Coulomb impact parameter for the same angle at energy $E+V$.

The local argument is reliable to first order only. At $180^\circ$ it gives $1-\epsilon+\epsilon^2$, whereas the sphere gives $1-\epsilon+\frac34\epsilon^2$. The missing $-\frac14\epsilon^2$ comes from the region where the shift is not constant, as the next section shows.

**4. From the sphere to an atom with shells**

A real atom has electrons at many radii. If their distribution is taken as frozen and spherical, the potential energy they give the ion at the nucleus is $-V$, with

$$V=\frac{Z_1e^2}{4\pi\varepsilon_0}\left\langle\sum_i\frac1{r_i}\right\rangle .$$

The potential is flat there. By Gauss's law, an electron density that is finite at the nucleus produces a field proportional to $r$ near it, so the potential departs from its central value as $r^2$. The shift is nearly constant over the collision if $d$ is small against the K-shell scale $a_0/Z_2$, where $a_0$ is the Bohr radius.

Farther out the electrons' contribution fades. Write it as $-E[\epsilon-g(u)]$, where $g$ is small near the nucleus and rises to $\epsilon$ at infinity. For backward scattering the formula $\sigma=1/(4I^2)$ still holds, with

$$I=\int_0^{u_0}\frac{du}{\sqrt{1+\epsilon-g(u)-d\cdot u}} .$$

If $g$ matters only at $r\gg d$, the root there is close to one, and expanding in $g$ adds $\frac12\int g\,du$ to the constant-shift value:

$$I\approx\frac2d\left[\sqrt{1+\epsilon}+\frac d4\int g\,du\right],\qquad
F(\pi)\approx1-\epsilon+\epsilon^2-\frac d2\int g\,du .$$

For electrons at a typical radius $R$ the integral is of order $\epsilon/R$. The last term is therefore smaller than $\epsilon$ by a factor of order $d/R$. Since $d\propto1/E$, it is of second order in $1/E$, and the coefficient of $V/E$ does not depend on how the electrons are arranged.

The sphere provides a check. There $g=\epsilon-d\cdot u$ for $u<1/R$ and zero beyond, so $\int g\,du=\epsilon/R-d/(2R^2)=\epsilon/(2R)$. The last term is $-\epsilon d/(4R)=-\epsilon^2/4$, which is the missing piece found above.

**5. How large an angle is large enough?**

Outside the close collision the electrons also bend the path. For electrons at radius $R$, the force they exert is of order $V/R$, its transverse part is of order $(V/R)(b/R)$, and it acts for a time of order $R/v$. The extra deflection is

$$\delta\theta\sim\frac{Vb/R^2\cdot R/v}{mv}=\frac{V}{2E}\,\frac bR .$$

At small angles $\theta\approx d/b$ and $\sigma\propto\theta^{-4}$, so the relative change of the cross section is of order $4\,\delta\theta/\theta\sim2(V/E)\,b^2/(dR)$. The linear law requires $b^2\ll dR$, equivalent to $\theta^2\gg d/R$. For the sphere, $d/R=\epsilon$, and this agrees with Section 2. For an atom the inner shells, with smaller $R$, set a stricter condition.

Classical orbits were computed for helium on zinc at 1 MeV laboratory energy, in the potential of a free Hartree-Fock zinc atom described in Section 6. No constant shift was assumed. At fixed energy, $1-V/E=0.99180$, and the orbits give

| CM angle | $F$, atom | $F$, sphere |
|---|---|---|
| 90° | 0.99152 | 0.99181 |
| 30° | 0.98879 | 0.99139 |
| 10° | 0.96867 | 0.98754 |

At $90^\circ$ the reduction differs from $V/E$ by about 3% of $V/E$. At $30^\circ$ it is larger than $V/E$ by 37%, and at $10^\circ$ it is nearly four times $V/E$. The sphere with the same $V$ misses most of this growth.

The estimate follows the trend. Each electron contributes in proportion to $1/r_i^2$, so the radius to use with the full $V$ is $\langle\sum1/r_i\rangle/\langle\sum1/r_i^2\rangle$. For zinc this is $0.99\,a_0/Z_2$, the K shell supplying about 81% of the denominator. With $b=(d/2)\cot(\theta/2)$, $d=91.7$ fm and $R$ replaced by $a_0/Z_2=1764$ fm, $b^2/(dR)$ is 0.18 at $30^\circ$ and 1.7 at $10^\circ$. Twice these values, 0.36 and 3.4, are the predicted excess over $V/E$ in units of $V/E$; the orbits give 0.37 and 2.8. The value at $30^\circ$ is already too large for a linear law good to a few per cent of the correction. The sphere's radius, $R=C/V\approx11\,200$ fm, is much larger than the K-shell scale, so the sphere condition alone is too lenient here.

**6. Zinc in a thin oxide layer**

Consider 1.0 MeV helium-4 scattered through a laboratory angle $\theta_L=165^\circ$ from zinc in a ZnO layer. The areal density is $2.00\times10^{16}$ Zn atoms/cm². With a rough density of 5.6 g/cm³ the layer is 4.8 nm thick.

The relative energy follows from the masses, 4.0015 u and 65.38 u:

$$E=1000\ \text{keV}\times\frac{65.38}{69.38}=942.3\ \text{keV}.$$

In the centre-of-mass frame the ion leaves with its initial speed, and that frame moves at $g_M=M_1/M_2=0.0612$ times this speed. The velocity triangle gives $\sin(\theta-\theta_L)=g_M\sin\theta_L$, hence $\theta=165.91^\circ$. The conversion of solid angle depends on the masses and the angle alone. It multiplies $\sigma$ and $\sigma_R$ equally, so $F$ is the same in both frames. The energy in $F$ nevertheless remains the relative energy.

For the free zinc atom, non-relativistic restricted Hartree-Fock in an uncontracted triple-zeta basis gives $\langle\sum1/r_i\rangle=142.06/a_0$. The derivative of the Hartree-Fock energy with respect to nuclear charge, with its sign reversed, gives the same value. With $C=86.40$ eV nm and $a_0=30\times1764$ fm $=0.0529$ nm,

$$V=\frac{C}{Z_2}\frac{142.06}{a_0}=\frac{86.40}{30}\,\frac{142.06}{0.0529}\ \text{eV}\approx7.73\ \text{keV},$$

$$\frac VE=\frac{7.731}{942.3}=0.820\%,\qquad F\approx0.9918 .$$

Using the laboratory energy would give 0.773% instead.

The orbits in the Hartree-Fock potential, at the same angle, test the linear law:

| $E_{\rm lab}$ | $1-V/E$ | $F$ from orbits |
|---|---|---|
| 0.5 MeV | 0.983591 | 0.983381 |
| 1.0 MeV | 0.991796 | 0.991743 |
| 2.0 MeV | 0.995898 | 0.995885 |

The difference falls by a factor of about four at each doubling of energy, roughly as a second-order term would. It is not purely of second order: at 1 MeV the second-order term alone is $-4.4\times10^{-5}$, and higher orders supply the rest, about a sixth of the difference. It is negative, whereas the sphere at 1 MeV gives 0.991845, above the linear value. In the near-backward formula of Section 4, a negative sign means that $\frac d2\int g\,du$ exceeds $\epsilon^2$. Summing the sphere result over electrons gives $\frac d2\int g\,du=d^2\langle\sum1/r_i^2\rangle/(4Z_2)$. For zinc $\langle\sum1/r_i^2\rangle\approx4.3\times10^3/a_0^2$, so at 1 MeV this term is $1.08\times10^{-4}$ against $\epsilon^2=0.67\times10^{-4}$. The six digits test the expansion; they are not the accuracy of $V$.

The head-on distance is $d=C/E=91.69$ fm. The centre-of-mass Rutherford cross section is

$$\frac{(91.69/4)^2\ \text{fm}^2}{(0.9850)^2}=542\ \text{fm}^2=5.42\ \text{barn/sr}.$$

With $\alpha=\theta-\theta_L$, differentiation of the triangle relation gives $d\theta/d\theta_L=1+g_M\cos\theta_L/\cos\alpha$, so the solid-angle factor is

$$\frac{d\cos\theta}{d\cos\theta_L}=\frac{\sin\theta}{\sin\theta_L}\left(1+\frac{g_M\cos\theta_L}{\cos\alpha}\right)=0.941\times0.941=0.885 .$$

The laboratory values are 4.794 barn/sr without screening and 4.754 barn/sr with it.

A charge of 100 µC of incident He⁺ is $6.24\times10^{14}$ ions. For a detector of 2 msr, the unscreened count is

$$6.24\times10^{14}\times0.002\times4.794\times10^{-24}\times2.00\times10^{16}\approx1.197\times10^5 .$$

Screening lowers it to about $1.187\times10^5$. An analysis with the unscreened cross section would report $1.984\times10^{16}$ Zn/cm², missing $1.6\times10^{14}$ Zn/cm². The counting noise is 0.29% of the yield, so the shortfall is nearly three standard deviations.

**7. What the zinc model leaves out**

Frozen electrons are a questionable assumption for the K shell. The ion moves at about 0.023 of the speed of light, while the K-electron speed scale is $Z_2\alpha_fc\approx0.22c$, with $\alpha_f$ the fine-structure constant. These electrons can adjust during the approach. In the opposite limit, the electrons relax fully around a combined nucleus of charge 32. The Hartree-Fock energy drop between charges 30 and 32, with the number of electrons fixed, replaces $V$ and equals 8.07 keV. This is 4.4% above the frozen value and would lower the yield by a further 0.036%.

The K shell supplies 41.5% of $V$. A hydrogen-like relativistic estimate of its contraction raises $V$ by about 1%. This contraction would lower the yield by about 0.008%, which is not included in the numbers of Section 6. Relativistic changes in the other shells were not sized. The outermost orbital supplies 0.62% of $V$; even its complete removal would change the yield by only about 0.005%, within this frozen-orbital estimate. Electron correlation was not sized.

The charge state of the helium is another uncertainty. If the ion carries a frozen 1s electron into the collision, the attraction of that electron to the zinc nucleus adds 1.63 keV to the shift, or 0.17% of the yield if every ion carried one. In the frozen picture this is an upper bound, because the repulsion between that electron and the zinc electrons cancels part of it. The size of this repulsion was not computed. The "extra shift" in the numerical output is the attraction alone. The fraction of ions carrying an electron in so thin a layer was not computed either.

Energy loss acts in the other direction. With a rough stopping value of $1.0\times10^{-13}$ eV cm² per ZnO unit, the ion loses 2.0 keV across the film. The average energy is lower by half of this, and since $\sigma\propto E^{-2}$, the mean yield rises by 0.20%. This is a quarter of the screening correction and grows in proportion to thickness, so a thicker film needs a calculation in depth.

The remaining scales are more comfortable. The projectile's kinetic energy is about 0.03% of its rest energy, and relativistic corrections to its orbit are at most of this order. The distance $d$ is far above the rough nuclear contact distance of 6.7 fm. The Sommerfeld parameter $C/(\hbar v)$ is 18.9, so $d$ spans many reduced wavelengths, which supports classical orbits; the residual quantum correction with screening was not calculated.

The 100 µC charge was chosen to reduce counting noise, and beam damage was not assessed. Of the departures sized above, energy loss is the largest, and the net effect of the ion's charge state is at most about 0.17% in the frozen picture. Repeated scattering, surface roughness and errors in charge or solid angle are additional and were not sized. Correcting the zinc yield by 0.8% is useful when those errors are controlled to a few tenths of a per cent. The numerical output below lists the main values used here.

## Values computed for the example and the checks

```
Model test: slope (1-F)/(V/E) at V/E = 0.001: 0.99926
Model test: beam-area factor at V/E = 0.001: 1.001000
Input: He mass 4.0015 u, Zn mass 65.38 u
Input: laboratory energy 1.0 MeV
Input: laboratory angle 165 deg
Centre-of-mass angle 165.91 deg
Relative-motion energy E 942.33 keV
C = Z1 Z2 e^2/(4 pi eps0) 86.398 eV nm
Head-on distance d 91.69 fm
K-shell scale a0/Z2 1764 fm
Hartree-Fock energy of Zn -1777.8106 hartree
Sum of <1/r> over electrons 142.057 per bohr
Same from energy derivative 142.057 per bohr
Shift V 7.731 keV
V/E 0.8204 %
V/E_lab (wrong energy) 0.7731 %
F linear, 1 - V/E: 0.991796
F wrong, 1 - 2V/E: 0.983591
F closed sphere model: 0.991845
F from orbits in Hartree-Fock atom: 0.991743
E_lab 0.5 MeV: 1-V/E 0.983591, orbits 0.983381
E_lab 1.0 MeV: 1-V/E 0.991796, orbits 0.991743
E_lab 2.0 MeV: 1-V/E 0.995898, orbits 0.995885
1 MeV, CM angle 90 deg: orbits 0.991521, sphere 0.991813
1 MeV, CM angle 30 deg: orbits 0.988785, sphere 0.991385
1 MeV, CM angle 10 deg: orbits 0.968665, sphere 0.987535
Angle condition: V/(2E) 0.00410, sin^2(theta/2) 0.9850
Rutherford cross section, lab 4.7936 barn/sr
Screened cross section, lab 4.7543 barn/sr
Input: Zn areal density 2.00e+16 per cm2
Input: rough ZnO density 5.6 g/cm3
Film thickness 4.83 nm
Input: beam charge 100 uC of He+
Input: solid angle 2 msr
Counts without screening 119677
Counts with screening 118695
Apparent Zn areal density 1.9836e+16 per cm2
Missed Zn areal density 1.64e+14 per cm2
Counting noise 0.290 % of yield
Orbits minus linear law -0.0052 % of yield
V with relaxed electrons 8.072 keV
Relaxation raises V by 4.40 %
K-shell share of V 41.5 %
K-shell relativity raises V by about 1.03 %
Outermost orbital share of V 0.62 %
Extra shift, electron carried by He+ 1.633 keV
Its effect if always carried 0.173 % of yield
Input: rough stopping 1.0e-13 eV cm2 per ZnO
Energy loss across film 2.00 keV
Its effect on mean yield 0.200 %
Projectile relativity, E_lab/(M1 c^2) 0.027 %
Rough nuclear contact distance 6.7 fm
Sommerfeld parameter 18.9
```
